# Apparent conductance of a perfect atomic contact with series resistance: a program that tests the result

```python
"""
Result under test: a perfect spin-degenerate channel, G0 = 2 e^2/h, in series
with an ohmic resistance Rs has the apparent conductance
    G_app = G0 / (1 + g),   g = G0 Rs,   about 0.963 G0 for Rs = 500 ohm.
More generally a contact of conductance x G0 gives G_app/G0 = x / (1 + x g).
Symbols: V total voltage, Vc voltage across the contact, I current,
R0 = 1/G0, depth = Fermi level minus bottom of a channel (eV).
The contact current is summed over k states; the circuit is solved by root
finding for Vc. Neither calculation uses the formulas above.
"""
import numpy as np
from scipy.constants import e, h, hbar, k as k_B, m_e
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

G0 = 2 * e**2 / h
R0 = 1 / G0
Rs = 500.0               # ohm
V_read = 0.020           # V
T_room = 300.0           # K
g = G0 * Rs


def contact_current(Vc, channels, temperature):
    """Sum of charge * velocity * occupation difference over k > 0 states.
    channels: list of (depth in eV, transmission)."""
    length = 2e-6        # m, normalization length
    k = 2 * np.pi * np.arange(1, 5001) / length
    energy = (hbar * k)**2 / (2 * m_e)
    velocity = hbar * k / m_e
    kT = k_B * temperature
    total = 0.0
    for depth, transmission in channels:
        mu = depth * e
        f_left = expit((mu + e * Vc / 2 - energy) / kT)
        f_right = expit((mu - e * Vc / 2 - energy) / kT)
        total += transmission * 2 * e / length * np.sum(
            velocity * (f_left - f_right))
    return total


def solve_circuit(channels, temperature=T_room, leak=0.0, series=Rs):
    """Return Vc and I from current continuity at the internal node."""
    def mismatch(Vc):
        inside = contact_current(Vc, channels, temperature) + leak * Vc
        return inside - (V_read - Vc) / series
    Vc = brentq(mismatch, 0.0, V_read, xtol=1e-15)
    return Vc, (V_read - Vc) / series


def apparent_ratio(x, series=Rs):
    return x / (1 + x * G0 * series)


# Velocity and density of states cancel: same conductance at any depth and T
for depth in (1.0, 1.5, 2.5):
    for temperature in (300.0, 600.0):
        G_sum = contact_current(V_read, [(depth, 1.0)], temperature) / V_read
        assert abs(G_sum / G0 - 1) < 1e-7   # thermal tail at the band bottom

# Apparent conductance of the perfect contact with its series resistance
one_channel = [(1.5, 1.0)]
Vc_1, I_1 = solve_circuit(one_channel)
ratio_circuit = I_1 / V_read / G0
ratio = apparent_ratio(1.0)
assert abs(ratio_circuit - ratio) < 1e-9
assert abs(ratio_circuit - 0.963) < 0.0005
_, I_hot = solve_circuit(one_channel, temperature=600.0)
assert abs(I_hot / I_1 - 1) < 1e-7

# Several perfect channels of different depth
depths = (1.5, 1.2, 1.0)
currents = []
for n in (1, 2, 3):
    _, current = solve_circuit([(d, 1.0) for d in depths[:n]])
    currents.append(current)
    assert abs(current / V_read / G0 - apparent_ratio(n)) < 1e-9
R_1, R_2 = V_read / currents[0], V_read / currents[1]
Rs_recovered = 2 * R_2 - R_1
assert abs(Rs_recovered - Rs) < 1e-4

# Neglected effect: reflection inside the contact
transmission = 0.97
ratio_reflect = apparent_ratio(transmission)
_, I_reflect = solve_circuit([(1.5, transmission)])
assert abs(I_reflect / V_read / G0 - ratio_reflect) < 1e-9

# Neglected effect: leakage through the oxide beside the contact
R_leak = 1e6             # ohm
ratio_leak = apparent_ratio(1 + R0 / R_leak)
_, I_leak = solve_circuit(one_channel, leak=1 / R_leak)
assert abs(I_leak / V_read / G0 - ratio_leak) < 1e-9

# Neglected effect: tunnelling through the next, closed channel
gap = 1.0                # eV above the Fermi level
neck = 0.5               # nm


def wave_number(energy_eV):
    return np.sqrt(2 * m_e * energy_eV * e) / hbar * 1e-9   # 1/nm


def barrier_transmission(kinetic_eV):
    """Integrate the wave equation back from the outgoing wave."""
    q = wave_number(kinetic_eV)
    kap2 = wave_number(gap)**2
    solution = solve_ivp(lambda x, y: [y[1], kap2 * y[0]], (neck, 0.0),
                         np.array([1.0 + 0j, 1j * q]),
                         method="DOP853", rtol=1e-10, atol=1e-12)
    psi, slope = solution.y[:, -1]
    incident = (psi + slope / (1j * q)) / 2
    return 1 / abs(incident)**2


kappa = wave_number(gap)
tunnel_max = 1 / np.cosh(kappa * neck)**2
for kinetic in (0.25, 0.5, 2.0, 4.0, 8.0):
    assert barrier_transmission(kinetic) < tunnel_max
assert abs(barrier_transmission(gap) / tunnel_max - 1) < 1e-7
ratio_tunnel = apparent_ratio(1 + tunnel_max)
thermal_opening = np.exp(-gap * e / (k_B * T_room))

# Neglected effect: warmer access line
T_hot = 358.15           # K
coefficient = 0.004      # 1/K, rough metallic value
Rs_hot = Rs * (1 + coefficient * (T_hot - T_room))
ratio_line = apparent_ratio(1.0, Rs_hot)
_, I_line = solve_circuit(one_channel, temperature=T_hot, series=Rs_hot)
assert abs(I_line / V_read / G0 - ratio_line) < 1e-9

print(f"Series resistance Rs = {Rs:.0f} ohm")
print(f"Read voltage V = {V_read*1e3:.1f} mV")
print(f"Temperature = {T_room:.0f} K")
print(f"Conductance quantum G0 = {G0*1e6:.3f} uS")
print(f"Contact resistance R0 = {R0:.1f} ohm")
print(f"Total resistance R0 + Rs = {R0+Rs:.1f} ohm")
print(f"g = G0 Rs = {g:.5f} (no unit)")
print(f"G_app/G0, formula = {ratio:.5f} (no unit)")
print(f"G_app/G0, k sum and circuit = {ratio_circuit:.5f} (no unit)")
print(f"First-order estimate 1 - g = {1-g:.5f} (no unit)")
print(f"Apparent conductance G_app = {ratio*G0*1e6:.3f} uS")
print(f"Current I = {I_1*1e6:.4f} uA")
print(f"Voltage across contact Vc = {Vc_1*1e3:.3f} mV")
print(f"Voltage across Rs = {(V_read-Vc_1)*1e3:.3f} mV")
for n, current in enumerate(currents, 1):
    print(f"G_app/G0 for {n} channel(s) = {current/V_read/G0:.4f} (no unit)")
print(f"Twice the one-channel ratio = {2*ratio:.4f} (no unit)")
print(f"Total resistance, one channel R1 = {R_1:.1f} ohm")
print(f"Total resistance, two channels R2 = {R_2:.1f} ohm")
print(f"Recovered 2 R2 - R1 = {Rs_recovered:.1f} ohm")
print("Neglected effects, each alone:")
print(f"Contact transmission assumed = {transmission:.2f} (no unit)")
print(f"  G_app/G0 = {ratio_reflect:.4f}, shift {ratio_reflect-ratio:+.4f}")
print(f"Closed channel above Fermi level = {gap:.1f} eV")
print(f"Neck length = {neck:.1f} nm")
print(f"Decay constant kappa = {kappa:.3f} 1/nm")
print(f"Largest tunnelling transmission = {tunnel_max:.4f} (no unit)")
print(f"  G_app/G0 = {ratio_tunnel:.4f}, shift {ratio_tunnel-ratio:+.4f}")
print(f"Thermal opening factor = {thermal_opening:.1e} (no unit)")
print(f"Oxide leak resistance = {R_leak/1e6:.1f} Mohm")
print(f"  G_app/G0 = {ratio_leak:.4f}, shift {ratio_leak-ratio:+.4f}")
print(f"Hot line temperature = {T_hot:.2f} K")
print(f"Line temperature coefficient = {coefficient:.3f} 1/K")
print(f"Hot line resistance = {Rs_hot:.1f} ohm")
print(f"  G_app/G0 = {ratio_line:.4f}, shift {ratio_line-ratio:+.4f}")
print("tests ok")
```

Running it gives:

```
Series resistance Rs = 500 ohm
Read voltage V = 20.0 mV
Temperature = 300 K
Conductance quantum G0 = 77.481 uS
Contact resistance R0 = 12906.4 ohm
Total resistance R0 + Rs = 13406.4 ohm
g = G0 Rs = 0.03874 (no unit)
G_app/G0, formula = 0.96270 (no unit)
G_app/G0, k sum and circuit = 0.96270 (no unit)
First-order estimate 1 - g = 0.96126 (no unit)
Apparent conductance G_app = 74.591 uS
Current I = 1.4918 uA
Voltage across contact Vc = 19.254 mV
Voltage across Rs = 0.746 mV
G_app/G0 for 1 channel(s) = 0.9627 (no unit)
G_app/G0 for 2 channel(s) = 1.8562 (no unit)
G_app/G0 for 3 channel(s) = 2.6876 (no unit)
Twice the one-channel ratio = 1.9254 (no unit)
Total resistance, one channel R1 = 13406.4 ohm
Total resistance, two channels R2 = 6953.2 ohm
Recovered 2 R2 - R1 = 500.0 ohm
Neglected effects, each alone:
Contact transmission assumed = 0.97 (no unit)
  G_app/G0 = 0.9349, shift -0.0278
Closed channel above Fermi level = 1.0 eV
Neck length = 0.5 nm
Decay constant kappa = 5.123 1/nm
Largest tunnelling transmission = 0.0235 (no unit)
  G_app/G0 = 0.9845, shift +0.0218
Thermal opening factor = 1.6e-17 (no unit)
Oxide leak resistance = 1.0 Mohm
  G_app/G0 = 0.9747, shift +0.0120
Hot line temperature = 358.15 K
Line temperature coefficient = 0.004 1/K
Hot line resistance = 616.3 ohm
  G_app/G0 = 0.9544, shift -0.0083
tests ok
```
